Resistivity of a metallic glass: T² rise at low T, linear slope with the sign of 1 − S₀(2kF) above θ

RESULT AND SETTING

Let θ be the Debye temperature, S₀(k) the structure factor of the frozen glass and 2kF the diameter of the Fermi sphere. I want two limits of the resistivity ρ(T).

(i) For T ≪ θ, ρ rises as +T², whatever the values of S₀.
(ii) For T ≫ θ, ρ is linear in T as long as the Debye–Waller exponent is small, and its slope has the sign of 1 − S₀(2kF).

My system is a model metal line of amorphous Cu–Zr. I replace the two species by one effective ion with the mean mass M and one screened potential v(k). Volume, kF, v and S₀ are held fixed as T changes.

CONVENTIONS

ħk is the momentum transfer. ħω > 0 is energy given by the electron to the ions. I write

x = ħω/kBT,  n(x) = 1/(eˣ − 1),  τ = T/θ.

Ion j sits at R_j + u_j, with R_j its frozen mean position. With N ions and ρ_k = Σ_j exp[−ik·(R_j + u_j)],

F(k,t) = (1/N)⟨ρ_k(t) ρ_k†(0)⟩,
S(k,ω) = ∫dt exp(iωt) F(k,t).

So ∫dω/2π S(k,ω) = F(k,0) is the thermal structure factor S_T(k). Equilibrium gives S(k,−ω) = e⁻ˣ S(k,ω). The frozen one is S₀(k) = (1/N)|Σ_j exp(−ik·R_j)|², and I stay at k ≠ 0.

STARTING POINT: THE THERMAL WEIGHT

I use the Boltzmann equation with Born scattering and a rigidly displaced Fermi sphere as variational trial function. The energies ħω are taken small against the Fermi energy, so both electron states lie at kF. The angular element gives k dk and the squared momentum change gives k². What remains is the count of occupied initial and empty final states, divided by kBT. With f the Fermi function,

∫dε f(ε)[1 − f(ε − ħω)] = ħω/(eˣ − 1).

Hence, with a constant A > 0,

ρ = A ∫₀^{2kF} dk k³ |v(k)|² S_ρ(k),
S_ρ(k) = ∫dω/2π S(k,ω) x/(eˣ − 1).  (1)

The weight equals 1 at ω = 0, so elastic scattering enters in full.

THE DEBYE GLASS

The vibrations are harmonic plane waves with three degenerate polarisations e and one sound speed c. There are N wavevectors q, and the polarisation sum is Σ(k·e)² = k². For a function of energy,

(1/N) Σ_q G(ħω) = [3/(kBθ)³] ∫₀^{kBθ} dE E² G(E).

I define the dimensionless number

λ(k) = 3ħ²k²/(2M kBθ).

The Debye–Waller exponent is 2W = ⟨(k·u)²⟩. A mode contributes ħ(k·e)²(2n + 1)/(2MNω), so

2W = λτ² ∫₀^{1/τ} dx x coth(x/2)
  = λ[1/2 + 2τ² ∫₀^{1/τ} dx x n(x)].  (2)

The first term in the bracket is the zero-point part.

ROUTE A: COUNTING PHONONS IN FREQUENCY

A1. Low temperature, elastic part

A Gaussian displacement has ⟨exp(−ik·u)⟩ = e^{−W}. The elastic part of S_ρ is therefore S₀(k)e^{−2W}. For T ≪ θ the upper limit in (2) can go to infinity, and ∫₀^∞ x n dx = π²/6. Then

2W = λ/2 + (π²/3)λτ².

Heating removes the fraction (π²/3)λτ² of the elastic scattering, to order τ². This is the Debye–Waller loss.

A2. Low temperature, one-phonon part

Emission into a mode has intensity

e^{−2W} [ħ(k·e)²/(2MNω)] (n + 1) S₀(k + q),

up to the sign of q, which the sum over q makes irrelevant. Absorption has n in place of n + 1. The weight in (1) is xn for emission. For absorption it is (−x)/(e⁻ˣ − 1) = x(n + 1). Both processes thus carry the same product x n(n + 1).

The thermal factor n(n + 1) confines x to values of order one, so the contributing q shrink in proportion to T. With S₀ smooth near k, S₀(k + q) tends to S₀(k). The term linear in q cancels between q and −q, and the quadratic one changes the result at order τ⁴. The mode sum gives

S₁ = S₀(k) e^{−2W} · 2λτ² ∫₀^∞ dx x² n(n + 1).

Since n(n + 1) = −dn/dx, one integration by parts gives

∫₀^∞ x² n(n + 1) dx = 2 ∫₀^∞ x n dx = π²/3.

The gain is the fraction (2π²/3)λτ², twice the loss in A1. The factor 2 comes from that integration by parts.

Each further phonon that takes part brings another measure λτ² x dx. Two-phonon terms therefore start at τ⁴. Adding gain and loss,

S_ρ(k) = S₀(k) e^{−λ/2} [1 + (π²/3)λτ² + O(τ⁴)].  (3)

Every factor in the T² term is positive. Inserting (3) in (1),

ρ(T) − ρ(0) = A (π²/3)(T/θ)² ∫₀^{2kF} dk k³|v|² S₀ e^{−λ/2} λ > 0.

This is limit (i). It needs no statement about where 2kF lies relative to a peak of S₀.

A3. High temperature

Now kBT is large against each energy ħω that carries spectral weight, and x/(eˣ − 1) → 1. For one phonon I can see how the limit is reached. Emission plus absorption has the weighted strength 2x n(n + 1) and the unweighted strength 2n + 1, and their ratio is

2x n(n + 1)/(2n + 1) = x/sinh x,

which tends to 1. So S_ρ → S_T, the total intensity at fixed k.

For this limit I take the displacements of different atoms as independent. I then count intensity with a sum rule:

– For a single atom, exp(−ik·u) times its adjoint is 1, so its total intensity is 1.
– The elastic share of that intensity is |⟨exp(−ik·u)⟩|² = e^{−2W}, and the inelastic share is 1 − e^{−2W}.
– A pair of different atoms gives the product of two separate averages, which is elastic.

The elastic total is S₀e^{−2W}, and the inelastic total is 1 − e^{−2W}. Their sum is

S_T(k) = 1 + [S₀(k) − 1] e^{−2W}.  (4)

For T ≫ θ, x coth(x/2) → 2 in (2), hence 2W → 2λT/θ. To first order in 2W,

S_ρ(k) = S₀(k) + 2λ(T/θ)[1 − S₀(k)],
dS_ρ/dT = (2λ/θ)[1 − S₀(k)].  (5)

Inserting (5) in (1), the slope of ρ has the sign of ∫₀^{2kF} dk k⁵|v|²(1 − S₀). If k³|v|² is concentrated near the upper limit, within a range where S₀ hardly varies, this is the sign of 1 − S₀(2kF). That is limit (ii).

ROUTE B: ONE CORRELATION FUNCTION AT COMPLEX TIME

B1. Moving the weight into time

I start again from (1), without separating phonon processes. The weight factorises:

x/(eˣ − 1) = e^{−x/2} · (x/2)/sinh(x/2).

The factor e^{−x/2} shifts the time argument of F by −iħ/(2kBT). The remaining factor is even in ω and becomes a window in time. With s = kBT t/ħ,

S_ρ(k) = ∫ds (π/2) sech²(πs) F(k, t − iħ/(2kBT)).  (6)

The window follows from the known integral ∫₀^∞ dx sin(xs)/sinh(x/2) = π tanh(πs). Differentiating it with respect to s gives

∫₀^∞ dx x cos(xs)/sinh(x/2) = π² sech²(πs).  (7)

The inverse Fourier transform of (x/2)/sinh(x/2) is 1/(2π) times this, which is the window in (6). With y = tanh(πs), an average over the window is half the integral over y from −1 to 1.

B2. The displacement correlation at the shifted time

For harmonic motion the Gaussian identity gives

F(k,t) = (1/N) Σ_{jl} exp[−ik·(R_j − R_l)] e^{−2W} exp[C_jl(t)],
C_jl(t) = ⟨k·u_j(t) k·u_l(0)⟩.

In each mode C contains (n + 1)e^{−iωt} + n e^{iωt}. The shift multiplies the first term by e^{−x/2} and the second by e^{x/2}. Both prefactors become 1/[2 sinh(x/2)], and the mode contributes cos(xs)/sinh(x/2). For two ions a distance r apart,

C_jl(s) = λτ² ∫₀^{1/τ} dx [x cos(xs)/sinh(x/2)] · sin(qr)/(qr),  q = x kBT/(ħc).  (8)

The zero-point motion stays in 2W. In (8) modes with x ≫ 1 are exponentially suppressed.

B3. Low temperature

As T → 0 the wavevectors in (8) go to zero. The factors exp(C_jl) shift k in S₀ by sums of such wavevectors, and with S₀ smooth near k the shifts drop out at leading order. All pairs then share the C(s) of r = 0, and by (7)

C(s) = π²λτ² sech²(πs) = π²λτ²(1 − y²).

Equation (6) becomes

S_ρ = S₀ e^{−2W} · (1/2) ∫₋₁¹ dy exp[π²λτ²(1 − y²)].

The mean of 1 − y² is 2/3, so the integral contributes 1 + (2π²/3)λτ² + O(τ⁴). The thermal part of 2W removes (π²/3)λτ². I recover (3), with the multiphonon terms kept in the exponential until the last step.

B4. High temperature

With independent displacements C_jl = 0 for j ≠ l. The pairs contribute (S₀ − 1)e^{−2W}, and the self terms keep C(s) of (8) at r = 0:

S_ρ = (S₀ − 1)e^{−2W} + ∫ds (π/2) sech²(πs) exp[C(s) − 2W].  (9)

For T ≫ θ the x in the integrals are small. Expanding,

coth(x/2) − cos(xs)/sinh(x/2) = x(1/4 + s²) + …,
2W − C(s) = (λ/3τ)(1/4 + s²) + ….

The window has Fourier transform (x/2)/sinh(x/2) = 1 − x²/24 + …, so the mean of s² is 1/12. The self term is therefore

1 − λθ/(9T) + …,

and (9) becomes

S_ρ = 1 + (S₀ − 1)e^{−2W} − λθ/(9T) + ….  (10)

The last term vanishes as T/θ grows at fixed 2W, which leaves (4). Its contribution to the slope falls as 1/T², while the slope in (5) is constant. For S₀ ≠ 1 the sign is thus that of 1 − S₀ once T/θ is large enough.

NUMBERS FOR THE MODEL LINE

I take a copper atomic fraction of 0.5, with atomic masses 63.546 amu for Cu and 91.224 amu for Zr. The mean mass is 77.4 amu. The Debye temperature of 250 K and 2kF = 28 nm⁻¹ are assumed. At k = 2kF,

λ = 0.0295.

I now set ρ ∝ S_ρ(2kF). At 10 K the T² term in (3) raises ρ above its zero-temperature value by the fraction 1.55 × 10⁻⁴.

At 500 K equation (2) gives 2W = 0.119. For the slope I compare two assumed structure factors and refer dρ/dT from (5) to the intercept S₀ of the linear law:

– S₀(2kF) = 1.8: relative slope −1.05 × 10⁻⁴ K⁻¹.
– S₀(2kF) = 0.6: relative slope 1.57 × 10⁻⁴ K⁻¹.

In the first case the low-temperature slope is positive and the high-temperature slope negative. A smooth ρ(T) that joins the two limits has a maximum between them. In the second case both limits rise.

WHAT EACH ROUTE ASSUMES

Shared by both:
– Born scattering, a rigidly displaced Fermi sphere, and ħω small against the Fermi energy, which give (1).
– One effective ion, and fixed volume, kF, v and S₀.
– Harmonic Debye modes with one sound speed.
– S₀ smooth near k at low T, and independent displacements of different atoms at high T.
– For the sign rule at 2kF, a k³|v|² concentrated near 2kF. The low-temperature sign does not need this.

Route A, in addition:
– At low T it orders the scattering by phonon number and stops at one phonon. Power counting puts the rest at τ⁴.
– At high T it replaces the weight by 1 and uses the single-atom sum rule. It needs no time dependence of the displacements.

Route B, in addition:
– It uses the Gaussian identity for displacements at two different times, and the continuation of F to complex time.
– It does not truncate in phonon number before the final expansion, and it yields the term −λθ/(9T) that route A drops.

The premise of independent displacements cannot be carried over to low T. If I used it there, the elastic loss would still carry S₀, but the gain would carry 1. The T² term of S_ρ would then be

e^{−λ/2} (π²/3)λτ² (2 − S₀)

in place of e^{−λ/2}(π²/3)λτ² S₀, and it would be negative for S₀ > 2. The positive sign for every S₀ > 0 thus rests on long-wavelength phonons, which move neighbouring atoms together.